# Longitudinal sound speed and density in porous dielectric films: a numerical check

```python
"""
Result under test: if Young's modulus of isotropic porous films follows
E = E0*(rho/rho0)**n at fixed Poisson ratio nu, the longitudinal sound speed
follows v = v0*(rho/rho0)**((n-1)/2).

Symbols: rho film density (g/cm^3), E Young's modulus (GPa), nu Poisson ratio,
M modulus for strain along one axis only (GPa), g = M/E, v speed (km/s),
h film thickness (nm), t time (ps).
Unit facts: 1 GPa/(g/cm^3) = 1 (km/s)^2 and 1 km/s = 1 nm/ps.
"""
import numpy as np

VOIGT = np.array([[0, 5, 4], [5, 1, 3], [4, 3, 2]])


def young_modulus(rho, n, rho0, E0):
    return E0 * (rho / rho0) ** n


def g_formula(nu):
    return (1 - nu) / ((1 + nu) * (1 - 2 * nu))


def stiffness_matrix(E, nu):
    """Invert the compliance matrix, which is the definition of E and nu."""
    S = np.zeros((6, 6))
    S[:3, :3] = -nu / E
    for i in range(3):
        S[i, i] = 1 / E
        S[i + 3, i + 3] = 2 * (1 + nu) / E
    return np.linalg.inv(S)


def plane_wave_speed(E, nu, rho):
    """Longitudinal speed from the Christoffel matrix, oblique direction."""
    d = np.array([0.48, 0.60, 0.64])
    C = stiffness_matrix(E, nu)
    G = np.zeros((3, 3))
    for i in range(3):
        for k in range(3):
            for j in range(3):
                for m in range(3):
                    G[i, k] += C[VOIGT[i, j], VOIGT[k, m]] * d[j] * d[m]
    values, vectors = np.linalg.eigh(G)
    # the fastest wave must move the material along its own direction
    assert abs(abs(vectors[:, -1] @ d) - 1) < 1e-9
    return np.sqrt(values[-1] / rho)


def simulated_echo_time(E, nu, rho, h, dt=0.2, t_end=750.0, cells=400):
    """Pulse starts at the free top, reflects at a rigid substrate, returns."""
    M = stiffness_matrix(E, nu)[2, 2]
    dz = h / cells
    z = np.linspace(0, h, cells + 1)
    u = np.exp(-0.5 * (z / (0.05 * h)) ** 2)
    u[-1] = 0.0

    def acceleration(w):
        a = np.zeros_like(w)
        a[1:-1] = w[2:] - 2 * w[1:-1] + w[:-2]
        a[0] = 2 * (w[1] - w[0])
        return a * M / (rho * dz ** 2)

    old = u.copy()
    u = u + 0.5 * dt ** 2 * acceleration(u)
    surface = [old[0], u[0]]
    for _ in range(int(t_end / dt)):
        new = 2 * u - old + dt ** 2 * acceleration(u)
        old, u = u, new
        surface.append(u[0])
    # a rigid substrate inverts the pulse, so the first echo is the minimum
    return dt * int(np.argmin(surface))


def layered_speed(rho_a, M_a, rho_b, M_b, periods_per_wave, N=200):
    """Phase speed in a periodic two-layer medium (period 1) by Bloch waves."""
    half = N // 2
    dz = 1.0 / N
    mass = np.r_[np.full(half, rho_a), np.full(half, rho_b)] * dz
    spring = np.r_[np.full(half, M_a), np.full(half, M_b)] / dz
    q = 2 * np.pi / periods_per_wave
    K = np.zeros((N, N), dtype=complex)
    for i in range(N):
        j = (i + 1) % N
        phase = np.exp(1j * q) if j == 0 else 1.0
        K[i, i] += spring[i]
        K[j, j] += spring[i]
        K[i, j] -= spring[i] * phase
        K[j, i] -= spring[i] * np.conj(phase)
    D = K / np.sqrt(np.outer(mass, mass))
    return np.sqrt(np.linalg.eigvalsh(D)[0]) / q


# Model parameters
rho0, E0, nu = 2.0, 15.0, 0.25
rho1, n_example, h = 1.2, 3.0, 500.0
nu_changed = 0.20
ratio = rho1 / rho0

# Modulus for one-axis strain: matrix inversion against the formula
for nu_test in (-0.3, 0.0, 0.2, 0.25, 0.45):
    M_numeric = stiffness_matrix(E0, nu_test)[2, 2]
    assert abs(M_numeric / (E0 * g_formula(nu_test)) - 1) < 1e-10
# Sideways stress over axial stress in the wave
C0 = stiffness_matrix(E0, nu)
side_ratio = C0[0, 2] / C0[2, 2]
assert abs(side_ratio - nu / (1 - nu)) < 1e-10

# Local exponents from plane-wave speeds over a range of densities
densities = np.linspace(0.8, 2.0, 7)
for nu_test in (0.1, 0.25, 0.4):
    for n in (0.5, 1.0, 2.0, 3.0, 4.0):
        speeds = [plane_wave_speed(young_modulus(r, n, rho0, E0), nu_test, r)
                  for r in densities]
        slopes = np.diff(np.log(speeds)) / np.diff(np.log(densities))
        assert np.max(np.abs(slopes - (n - 1) / 2)) < 1e-8

# Worked example from the formulas
E1 = young_modulus(rho1, n_example, rho0, E0)
g = g_formula(nu)
M0, M1 = g * E0, g * E1
v0 = np.sqrt(M0 / rho0)
v1 = v0 * ratio ** ((n_example - 1) / 2)
assert abs(plane_wave_speed(E1, nu, rho1) / v1 - 1) < 1e-9

print("Reference film density: %.2f g/cm^3" % rho0)
print("Porous film density: %.2f g/cm^3" % rho1)
print("Density ratio: %.3f" % ratio)
print("Poisson ratio of both films: %.2f" % nu)
print("Modulus exponent n: %.1f" % n_example)
print("Film thickness: %.0f nm" % h)
print("Sideways/axial stress in the wave: %.4f" % side_ratio)
print("g = M/E: %.4f" % g)
print("E reference: %.3f GPa" % E0)
print("E porous: %.3f GPa" % E1)
print("M reference: %.3f GPa" % M0)
print("M porous: %.3f GPa" % M1)
print("v reference: %.4f km/s" % v0)
print("v porous: %.4f km/s" % v1)
print("Echo time reference, 2h/v: %.1f ps" % (2 * h / v0))
print("Echo time porous, 2h/v: %.1f ps" % (2 * h / v1))

# Time-stepped pulse: echo times, speeds and exponents
# Tolerances cover the 0.2 ps time step and the finite grid.
t0_sim = simulated_echo_time(E0, nu, rho0, h)
v0_sim = 2 * h / t0_sim
assert abs(v0_sim / v0 - 1) < 2e-3
print("Simulated echo time reference: %.1f ps" % t0_sim)
print("Simulated pulses in the porous film for several n:")
for n in (0.5, 1.0, 2.0, 3.0, 4.0):
    t_sim = simulated_echo_time(young_modulus(rho1, n, rho0, E0), nu, rho1, h)
    v_sim = 2 * h / t_sim
    v_law = v0 * ratio ** ((n - 1) / 2)
    exponent = np.log(v_sim / v0_sim) / np.log(ratio)
    assert abs(v_sim / v_law - 1) < 2e-3
    assert abs(exponent - (n - 1) / 2) < 5e-3
    print(" n=%.1f: echo %.1f ps, v sim %.3f, v law %.3f km/s, exponent %.3f"
          % (n, t_sim, v_sim, v_law, exponent))
    if n == n_example:
        n_recovered = 1 + 2 * exponent
assert abs(n_recovered - n_example) < 1e-2
print("n recovered from simulated speeds: %.3f" % n_recovered)

# Poisson ratio that changes between the films
v1_changed = plane_wave_speed(E1, nu_changed, rho1)
v1_corrected_law = v1 * np.sqrt(g_formula(nu_changed) / g)
assert abs(v1_changed / v1_corrected_law - 1) < 1e-9
exponent_changed = np.log(v1_changed / v0) / np.log(ratio)
n_wrong = 1 + 2 * exponent_changed
assert abs(n_wrong - n_example) > 0.05
print("Changed Poisson ratio of porous film: %.2f" % nu_changed)
print("g at changed Poisson ratio: %.4f" % g_formula(nu_changed))
print("v porous at changed Poisson ratio: %.4f km/s" % v1_changed)
print("Apparent speed exponent then: %.3f" % exponent_changed)
print("Apparent n then: %.3f" % n_wrong)

# Long waves see mean density and static modulus; short waves do not
rho_b, M_b = 0.4, 1.8
mean_density = 0.5 * (rho0 + rho_b)
static_modulus = 2 / (1 / M0 + 1 / M_b)
v_uniform = np.sqrt(static_modulus / mean_density)
v_long = layered_speed(rho0, M0, rho_b, M_b, 100.0)
v_short = layered_speed(rho0, M0, rho_b, M_b, 2.5)
assert abs(v_long / v_uniform - 1) < 2e-3
assert v_short / v_uniform < 0.9
print("Layered medium, equal layers: densities %.1f and %.1f g/cm^3"
      % (rho0, rho_b))
print("Layered medium, layer M: %.1f and %.1f GPa" % (M0, M_b))
print("Layered medium, mean density: %.2f g/cm^3" % mean_density)
print("Layered medium, static M: %.3f GPa" % static_modulus)
print("Speed from mean density and static M: %.4f km/s" % v_uniform)
print("Bloch speed, wavelength 100 periods: %.4f km/s" % v_long)
print("Bloch speed, wavelength 2.5 periods: %.4f km/s" % v_short)

print("no test failed")
```

Running it gives:

```
Reference film density: 2.00 g/cm^3
Porous film density: 1.20 g/cm^3
Density ratio: 0.600
Poisson ratio of both films: 0.25
Modulus exponent n: 3.0
Film thickness: 500 nm
Sideways/axial stress in the wave: 0.3333
g = M/E: 1.2000
E reference: 15.000 GPa
E porous: 3.240 GPa
M reference: 18.000 GPa
M porous: 3.888 GPa
v reference: 3.0000 km/s
v porous: 1.8000 km/s
Echo time reference, 2h/v: 333.3 ps
Echo time porous, 2h/v: 555.6 ps
Simulated echo time reference: 333.4 ps
Simulated pulses in the porous film for several n:
 n=0.5: echo 293.4 ps, v sim 3.408, v law 3.409 km/s, exponent -0.250
 n=1.0: echo 333.4 ps, v sim 2.999, v law 3.000 km/s, exponent -0.000
 n=2.0: echo 430.4 ps, v sim 2.323, v law 2.324 km/s, exponent 0.500
 n=3.0: echo 555.8 ps, v sim 1.799, v law 1.800 km/s, exponent 1.000
 n=4.0: echo 717.4 ps, v sim 1.394, v law 1.394 km/s, exponent 1.500
n recovered from simulated speeds: 3.001
Changed Poisson ratio of porous film: 0.20
g at changed Poisson ratio: 1.1111
v porous at changed Poisson ratio: 1.7321 km/s
Apparent speed exponent then: 1.075
Apparent n then: 3.151
Layered medium, equal layers: densities 2.0 and 0.4 g/cm^3
Layered medium, layer M: 18.0 and 1.8 GPa
Layered medium, mean density: 1.20 g/cm^3
Layered medium, static M: 3.273 GPa
Speed from mean density and static M: 1.6514 km/s
Bloch speed, wavelength 100 periods: 1.6513 km/s
Bloch speed, wavelength 2.5 periods: 1.3552 km/s
no test failed
```
